\section*{Alloy-limited mobility of a quantum-well channel at two compositions}

\section{Problem}

Electrons move in a quantum-well channel made of a random alloy $A_xB_{1-x}$. Each cell of volume $\Omega$ is an $A$ cell with probability $x$ and a $B$ cell with probability $1-x$, independently of all other cells. The potential felt by an electron in an $A$ cell exceeds that in a $B$ cell by an energy $U$. The effective mass $m$, the disorder potential $U$, the cell volume and the shape of the well do not depend on $x$. The band is parabolic and isotropic, one subband is occupied, and alloy disorder is the sole cause of scattering. The disorder is weak enough to be treated at lowest order.

(a) What is the ratio of the mobility at $x=0.25$ to that at $x=0.50$?

(b) Find both mobilities for a hard-wall well of width $W=200$ bohr with $m=0.05$ electron masses, $U=0.02$ hartree and $\Omega=300$ bohr$^3$. These are round model parameters and describe no particular material.

\section{A tempting solution}

Take the pure $B$ crystal as the starting point. It is periodic, so it does not scatter. Replacing a $B$ cell by an $A$ cell adds a potential $U$ in that cell and creates one scatterer. The $A$ cells are placed at random, so their scattering rates add. Their number is proportional to $x$, which gives
\begin{equation}
\frac1\tau\propto xU^2,\qquad
\frac{\mu(0.25)}{\mu(0.50)}=\frac{0.50}{0.25}=2 .
\label{eq:wrong}
\end{equation}

The case $x=1$ shows that something is wrong. Every cell is then an $A$ cell and the crystal is again periodic, yet Eq.~(\ref{eq:wrong}) gives it the largest scattering rate of all.

\section{Where the argument fails}

The choice of pure $B$ as the reference is allowed. The fault lies in adding the rates, and the matrix element shows it. Let the electron states be
\begin{equation}
\Psi_{\mathbf k}(\mathbf r,z)=\frac{1}{\sqrt{\mathcal A}}\,
e^{i\mathbf k\cdot\mathbf r}\psi(z),\qquad \int|\psi|^2\,dz=1,
\end{equation}
where $\mathbf r$ and $\mathbf k$ lie in the plane of the channel and $\mathcal A$ is its area. Let $n_j=1$ if cell $j$ is an $A$ cell and $n_j=0$ otherwise. The electron wavelength and the well width are large compared with a cell, so the wave function may be taken as constant within each cell. For scattering from $\mathbf k$ to $\mathbf k'$, with $\mathbf q=\mathbf k-\mathbf k'\neq0$, the matrix element is
\begin{equation}
M=U\sum_j n_jw_j,\qquad
w_j=\frac{\Omega}{\mathcal A}|\psi(z_j)|^2e^{i\mathbf q\cdot\mathbf r_j}.
\end{equation}

Its squared modulus contains products $n_in_j$. Since $n_j$ is 0 or 1, $n_j^2=n_j$ and $\langle n_j^2\rangle=x$. For two different cells, independence gives $\langle n_in_j\rangle=x^2$. Therefore
\begin{equation}
\langle|M|^2\rangle=U^2\Big[x\sum_j|w_j|^2
+x^2\sum_{i\neq j}w_iw_j^*\Big].
\label{eq:split}
\end{equation}
The tempting solution keeps the first term and drops the second, as if random placement made the cross terms average to zero. They do not, because $n_j$ has the nonzero mean $x$. To evaluate them, add and subtract the terms with $i=j$:
\begin{equation}
\sum_{i\neq j}w_iw_j^*=\Big|\sum_jw_j\Big|^2-\sum_j|w_j|^2 .
\label{eq:cross}
\end{equation}

The full sum $\sum_jw_j$ vanishes. Within one layer of cells $|\psi(z_j)|^2$ is constant, and what remains is a sum of phases over a periodic array. Along a row of $N$ cells with spacing $a$ it is the geometric series
\begin{equation}
\sum_{n=0}^{N-1}e^{iqan}=\frac{e^{iqaN}-1}{e^{iqa}-1}=0 ,
\end{equation}
where $q$ is the component of $\mathbf q$ along the row. Periodic boundary conditions make $qaN$ a multiple of $2\pi$, while $qa$ is not one, because $q$ is nonzero and small compared with $2\pi/a$. If $\mathbf q$ has no component along one row direction, it has one along the other, and the sum over the layer still vanishes.

Equation~(\ref{eq:cross}) thus equals $-\sum_j|w_j|^2$, and Eq.~(\ref{eq:split}) becomes
\begin{equation}
\langle|M|^2\rangle=U^2(x-x^2)\sum_j|w_j|^2
=x(1-x)U^2\sum_j|w_j|^2 .
\label{eq:variance}
\end{equation}
The missing cross terms turn $x$ into $x(1-x)$. Physically, part of the potential of the $A$ cells is their average, $xU$ in every cell. This part is periodic and cannot scatter an electron within the subband. What scatters is the deviation from it, which is $(1-x)U$ in an $A$ cell and $-xU$ in a $B$ cell. Its mean square,
\begin{equation}
x(1-x)^2U^2+(1-x)x^2U^2=x(1-x)U^2 ,
\end{equation}
is the factor in Eq.~(\ref{eq:variance}). The tempting rate is too large by the factor $1/(1-x)$. That is harmless for a few $A$ cells in a $B$ crystal, but it amounts to $4/3$ at $x=0.25$ and to $2$ at $x=0.50$.

\section{The right solution}

\subsection{Scattering rate}

There is one cell per volume $\Omega$, so a sum over cells becomes an integral divided by $\Omega$:
\begin{equation}
\sum_j|w_j|^2=\frac{\Omega^2}{\mathcal A^2}\,\frac1\Omega
\int d^2r\int dz\,|\psi|^4=\frac{\Omega I}{\mathcal A},
\qquad I=\int|\psi(z)|^4dz .
\end{equation}
The golden rule, summed over final states of the same spin, reads
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\langle|M|^2\rangle\,
\delta(E_{k'}-E_k).
\end{equation}
With $E_{k'}=\hbar^2k'^2/2m$ we have $k'dk'=m\,dE'/\hbar^2$, and hence
\begin{equation}
\sum_{\mathbf k'}\to\frac{\mathcal A}{4\pi^2}\int2\pi k'dk'
=\frac{\mathcal Am}{2\pi\hbar^2}\int dE' .
\end{equation}
The area and the factors $2\pi$ cancel:
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\,
\frac{\Omega U^2x(1-x)I}{\mathcal A}\,
\frac{\mathcal Am}{2\pi\hbar^2}
=\frac{m\Omega U^2I}{\hbar^3}\,x(1-x).
\label{eq:rate}
\end{equation}

Loss of momentum counts each collision with the weight $1-\cos\theta$, where $\theta$ is the scattering angle. Since $\langle|M|^2\rangle$ does not depend on $\mathbf q$, all angles are equally likely and $\cos\theta$ averages to zero. Equation~(\ref{eq:rate}) is therefore also the momentum relaxation rate.

\subsection{Mobility}

A field $F$ along the $x$ axis of the plane changes the electron wave vector at the rate $\dot k_x=-eF/\hbar$. In the steady state, to first order in $F$, the Boltzmann equation gives
\begin{equation}
-\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{f-f_0}{\tau}
\quad\Rightarrow\quad
f-f_0=\frac{eF\tau}{\hbar}\frac{\partial f_0}{\partial k_x},
\end{equation}
where $f_0$ is the equilibrium distribution. It carries no current, so the mean velocity comes from $f-f_0$. Because $\tau$ does not depend on energy, it can be taken out of the sum:
\begin{equation}
\langle v_x\rangle
=\frac{\sum_{\mathbf k}(\hbar k_x/m)(f-f_0)}{\sum_{\mathbf k}f_0}
=\frac{eF\tau}{m}\,
\frac{\sum_{\mathbf k}k_x\,\partial f_0/\partial k_x}{\sum_{\mathbf k}f_0}
=-\frac{e\tau}{m}F .
\end{equation}
The last step is an integration by parts, which turns the numerator into $-\sum_{\mathbf k}f_0$. The mobility is the magnitude of $\langle v_x\rangle/F$:
\begin{equation}
\mu=\frac{e\tau}{m}
=\frac{e\hbar^3}{m^2\Omega U^2I}\,\frac{1}{x(1-x)} .
\label{eq:mu}
\end{equation}
Screening of the disorder by the electrons themselves is left out here. It cancels in the ratio of part (a) if density, temperature and dielectric constant are the same at both compositions, but it does not cancel in the mobilities of part (b). For a Fermi level $0.001$ hartree above the subband bottom and a dielectric constant of 12 to 15, static screening raises them by about 20 percent at 316 K and by 50 to 60 percent near 10 K. Without screening, and at lowest order in the disorder, the result does not depend on the filling as long as the higher subbands stay empty. The lowest order itself requires typical electron energies well above $\hbar/\tau$, and it fails very near the subband bottom.

\subsection{Answer to (a)}

Everything in Eq.~(\ref{eq:mu}) except $x(1-x)$ is the same at both compositions, so
\begin{equation}
\frac{\mu(0.25)}{\mu(0.50)}
=\frac{0.50\times0.50}{0.25\times0.75}
=\frac{0.2500}{0.1875}=\frac43 .
\end{equation}
The mobility at 25 percent is one-third higher than at 50 percent. Since $x(1-x)=\tfrac14-(x-\tfrac12)^2$, the alloy-limited mobility at lowest order in $U$ is lowest at $x=\tfrac12$ and has equal values at $x$ and $1-x$. Higher orders break this symmetry slightly. It grows without bound towards either pure crystal, where other scattering mechanisms must set the limit.

\subsection{Answer to (b)}

For the hard-wall well $|\psi|^2=(2/W)\sin^2(\pi z/W)$. The mean of $\sin^4$ over the well is $3/8$, because $\sin^4\varphi=\tfrac38-\tfrac12\cos2\varphi+\tfrac18\cos4\varphi$ and the cosines average to zero. Thus
\begin{equation}
I=\frac{4}{W^2}\,\frac{3W}{8}=\frac{3}{2W}=0.0075\ \text{bohr}^{-1}.
\end{equation}
In atomic units $\hbar=e=1$, and Eq.~(\ref{eq:rate}) gives at $x=0.25$
\begin{equation}
\frac1\tau=0.05\times300\times(0.02)^2\times0.0075\times0.1875
=8.44\times10^{-6}.
\end{equation}
Hence $\tau=1.185\times10^5$ and $\mu=\tau/0.05=2.37\times10^6$ atomic units. The atomic unit of mobility is $ea_0^2/\hbar$, with $a_0$ the Bohr radius, and the conversion gives $1.01\times10^5$ cm$^2$/(V\,s).

At $x=0.50$ the last factor is $0.2500$. The rate rises to $1.125\times10^{-5}$, the relaxation time falls to $8.89\times10^4$, and the mobility is $1.78\times10^6$ atomic units, or $7.56\times10^4$ cm$^2$/(V\,s).

\section{When the ratio holds}

\textbf{One subband.} The second subband lies $3\pi^2\hbar^2/(2mW^2)=0.0074$ hartree above the first. At $k_BT=0.001$ hartree, about 316 K, and with the Fermi level $0.001$ hartree above the bottom of the first subband, the second begins $6.4\,k_BT$ above the Fermi level and is nearly empty. Scattering into it lowers both mobilities by about half a percent. This condition bears on the values in (b) and not on the ratio: with several subbands occupied every rate still carries the factor $x(1-x)$, and at equal filling and temperature the ratio stays $4/3$.

\textbf{Weak scattering.} An electron of energy $E$ has $k\ell=kv\tau=2E\tau/\hbar$, where $\ell$ is its mean free path. For $E=0.002$ hartree this is about 470 at $x=0.25$ and 360 at $x=0.50$, so the electron travels many wavelengths between collisions. The strength of a single cell, measured by $mU\Omega^{2/3}/\hbar^2=0.045$, is also small. The next order of perturbation theory brings in products of three deviations. For independent cells these survive the averaging when all three belong to the same cell, and their mean is
\begin{equation}
x(1-x)^3U^3-(1-x)x^3U^3=x(1-x)(1-2x)U^3 .
\end{equation}
This vanishes at $x=0.50$ but not at $x=0.25$. The value $4/3$ is thus a lowest-order result. The shift is already visible at the $U$ of part (b). With the cells taken as sites of a nearly cubic tight-binding lattice and treated in the coherent-potential approximation, the rate at $x=0.25$ falls by about 2 percent while that at $x=0.50$ hardly changes, so the ratio becomes about $1.36$, or $1.30$ for the opposite sign of $U$. The size of this shift depends on how the potential within a cell is modelled, and it grows with $|U|$.

\textbf{Random occupation.} The step $\langle n_in_j\rangle=x^2$ fails if the cells order or cluster. In a perfectly ordered alloy at $x=0.50$ the potential is periodic and disorder scattering disappears.

\textbf{Constant mass.} The mobility contains $1/m^2$, with one factor from the density of final states and one from the acceleration. If the mass at $x=0.25$ were 5 percent larger than at $x=0.50$, the ratio would fall to $(4/3)/1.05^2=1.21$.

\textbf{No other scattering.} Suppose a second mechanism adds a momentum relaxation rate that depends on neither composition nor energy and equals the alloy rate at $x=0.50$. In units of $10^{-5}$ atomic units the ratio becomes
\begin{equation}
\frac{1.125+1.125}{0.844+1.125}=1.14 .
\end{equation}
An advantage of one-third in the alloy-limited mobility then shrinks to one-seventh in the total. In a real channel at room temperature phonon scattering is usually the stronger mechanism, so the values in (b) are limits set by the alloy alone and not mobilities to expect at 316 K.

\textbf{Bulk alloy.} In a bulk crystal of volume $V$ the plane waves give $|w_j|=\Omega/V$ and $\sum_j|w_j|^2=\Omega/V$. The rate is $(2\pi/\hbar)\,\Omega U^2x(1-x)\,g(E)$, with $g$ the density of states per spin and volume. Now $\tau$ depends on energy, but the factor $1/[x(1-x)]$ still comes out of the thermal average. At equal temperature and carrier density the ratio is again $4/3$.

Numbers in the example were calculated in double precision.
